**Screened but switchable: the dipole of a conducting bilayer**

The program tests how mobile carriers reduce the out-of-plane dipole per area $p$ of a metallic bilayer without cancelling it. Here $u$ is the interlayer energy step, $u_b$ its value with carriers frozen, $D$ the density of states per layer, $C$ the electrostatic coefficient of the gap and $S=1+CD/2$ the screening factor. A self-consistent lattice model asserts that $p$ is non-zero at finite slip, reverses with the slip, and vanishes at zero slip or for unmirrored stacking. For two semimetallic sheets, the program compares the screening formula with the full charge balance, and minimises a free energy to test the field coupling $-2pF$ and the carrier energy gain. A direct linear solution for $N$ layers is compared with the closed formula. With the chosen parameters, $S$ is about 6.6 and a 0.10 eV step falls to about 0.015 eV. The output also shows the dipole saturating with thickness while the polarisation per volume falls, and it sizes the effects of hopping, temperature and, at fixed $u_b$, permittivity. The statically screened exchange estimate omits the Coulomb hole, so it settles neither the size nor the sign of the interaction correction; a positive $D$ is an assumption of the model.

## Numerical check

```python
# Result under test: a bilayer that conducts in its plane keeps an out-of-plane
# dipole p, odd in the interlayer slip. Mobile carriers divide it by a finite
# factor S = 1 + C*D/2, and an outside field couples to the reduced dipole.
# Symbols: u = electron energy of bottom layer minus top layer (eV), u_b = the
# same with mobile carriers frozen, C = e^2 d/(eps0 eps), D = density of states
# per layer, m = electron density moved from bottom to top, p = u eps0/e^2.
# Units are eV and nm, except the lattice model, which uses eV and angstrom.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, spence

COUL = sc.e / sc.epsilon_0 * 1e9                      # e^2/eps0 in eV nm
DOS_UNIT = sc.m_e / (np.pi * sc.hbar**2) * sc.e * 1e-18  # per eV nm^2, spin 2
KB = sc.k / sc.e
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9

# ---------- lattice model: metallic bilayer, symmetry and screening ----------
PERIOD, WIDTH, SPACING, KT_LAT, NK, ELECTRONS = 6.0, 3.5, 7.0, 0.05, 60, 5.0
K_GRID = 2 * np.pi * np.arange(NK) / (NK * PERIOD)


def lattice_bilayer(slip, mirrored, screened):
    """Dipole (e angstrom per cell), band energies, vectors, heights."""
    layer = np.array([[1.0, 0.4], [-1.0, -0.4], [2.2, -1.6], [-2.2, 1.6]])
    top = layer * np.array([1.0, -1.0]) if mirrored else layer.copy()
    sites = np.vstack([layer, top + np.array([slip, SPACING])])
    y, z = sites[:, 0], sites[:, 1] - SPACING / 2
    height_gap = np.abs(z[:, None] - z[None, :])
    ham = np.zeros((NK, 8, 8), complex)
    for cell in range(-5, 6):
        dist = np.hypot(y[None, :] - y[:, None] + cell * PERIOD, height_gap)
        hopping = np.where(dist > 1e-6, -np.exp(-(dist - 2.5) / 1.2), 0.0)
        phase = np.exp(1j * K_GRID * cell * PERIOD)
        ham += phase[:, None, None] * hopping
    site_energy = np.array([0.0, 0.0, 0.5, 0.5] * 2)
    kernel = COUL * 10 / (2 * 5.0 * PERIOD * WIDTH) * height_gap
    potential = np.zeros(8)
    for _ in range(450 if screened else 1):
        energy, vec = np.linalg.eigh(ham + np.diag(site_energy + potential))
        mu = brentq(lambda x: 2 * expit((x - energy) / KT_LAT).sum() / NK
                    - ELECTRONS, -60, 60, xtol=1e-13)
        occ = expit((mu - energy) / KT_LAT)
        charge = 2 * np.einsum("kb,kib->i", occ, np.abs(vec)**2) / NK
        change = kernel @ (ELECTRONS / 8 - charge) - potential
        if screened:
            potential = potential + 0.05 * change
    if screened:
        assert np.max(np.abs(change)) < 1e-6
    return -charge @ z, energy, vec, z, mu


dip_bare = lattice_bilayer(1.0, True, False)[0]
dip_plus, bands, vectors, heights, mu_lat = lattice_bilayer(1.0, True, True)
dip_minus = lattice_bilayer(-1.0, True, True)[0]
dip_zero = lattice_bilayer(0.0, True, True)[0]
dip_unmirrored = lattice_bilayer(1.0, False, True)[0]
assert abs(dip_bare) > 1e-5 and abs(dip_plus) > 1e-5
assert abs(dip_plus + dip_minus) < 1e-6
assert abs(dip_zero) < 1e-6 and abs(dip_unmirrored) < 1e-6


def drifted(step):
    """Dipole and in-plane current when the occupation is moved along k."""
    occ = expit((mu_lat - np.roll(bands, step, axis=0)) / KT_LAT)
    charge = 2 * np.einsum("kb,kib->i", occ, np.abs(vectors)**2) / NK
    slope = (np.roll(bands, -1, 0) - np.roll(bands, 1, 0)) / (2 * K_GRID[1])
    return -charge @ heights, 2 * np.sum(occ * slope) / NK


dip_right, cur_right = drifted(1)
dip_left, cur_left = drifted(-1)
assert abs(dip_right - dip_left) < 1e-7                # no linear change from shifted occupation alone
assert abs(cur_right) > 1e-3 and abs(cur_right + cur_left) < 1e-7

# ---------- two-sheet semimetal: worked example ----------
D_LAYER, EPS, TEMP = 0.7, 5.0, 300.0
OVERLAP, MASS_E, MASS_H = 0.06, 0.6, 0.8               # masses: pocket sums
U_B, BARRIER, MOBILITY = 0.10, 0.005, 100.0            # eV, eV/nm^2, cm2/Vs
FIELD, BREAKDOWN = 0.1, 1.0                            # V/nm (x10 = MV/cm)
E_C, E_V = -OVERLAP / 2, OVERLAP / 2
DOS_E, DOS_H = MASS_E * DOS_UNIT, MASS_H * DOS_UNIT


def population(dos, depth, kt):
    return dos * kt * np.logaddexp(0.0, depth / kt)


def transfer(u, hop=0.0, temp=TEMP, scale=1.0):
    """Electron density moved bottom to top, and chemical potential."""
    kt, w = KB * temp, max(np.hypot(hop, u / 2), 1e-12)

    def net(mu, shift):
        return scale * (population(DOS_E, mu - E_C - shift, kt)
                        - population(DOS_H, E_V + shift - mu, kt))
    mu = brentq(lambda x: net(x, w) + net(x, -w), -2, 2, xtol=1e-14)
    return 0.5 * (u / 2) / w * (net(mu, -w) - net(mu, w)), mu


def screened_step(u_b, eps=EPS, **kw):
    c = COUL * D_LAYER / eps
    return brentq(lambda u: u - u_b + c * transfer(u, **kw)[0], -1, 1,
                  xtol=1e-14)


# transfer against diagonalisation and an explicit sum over band energies
u_try, hop_try, kt = 0.08, 0.05, KB * TEMP
m_formula, mu_try = transfer(u_try, hop=hop_try)
level, state = np.linalg.eigh([[u_try / 2, hop_try], [hop_try, -u_try / 2]])
kin = (np.arange(6000) + 0.5) * 1.5 / 6000
layers = np.zeros(2)
for j in range(2):
    filled = expit((mu_try - E_C - kin - level[j]) / kt).sum() * DOS_E
    empty = expit((E_V - kin + level[j] - mu_try) / kt).sum() * DOS_H
    layers += state[:, j]**2 * (filled - empty) * 1.5 / 6000
assert abs(layers.sum()) < 1e-5
assert abs((layers[1] - layers[0]) / 2 - m_formula) < 1e-5

C_GAP = COUL * D_LAYER / EPS
mu0 = transfer(0.0)[1]
D_TH = DOS_E * expit((mu0 - E_C) / kt) + DOS_H * expit((E_V - mu0) / kt)
S = 1 + C_GAP * D_TH / 2
assert abs(screened_step(0.002) * S / 0.002 - 1) < 1e-3
u_full = screened_step(U_B)
dense_steps = [screened_step(U_B, scale=x) for x in (10.0, 100.0)]
assert u_full > dense_steps[0] > dense_steps[1] > 0


def free_energy(u, u_b, field):
    """Free energy per area with the charge transfer as trial variable."""
    m, mu = transfer(u)
    omega = 0.0
    for v in (u / 2, -u / 2):
        omega += kt**2 * (DOS_E * spence(1 + np.exp((mu - E_C - v) / kt))
                          + DOS_H * spence(1 + np.exp((E_V + v - mu) / kt)))
    return (omega + u * m + C_GAP * m**2 / 2
            - m * (u_b - field * D_LAYER / EPS) - field * u_b / COUL)


def ground(u_b, field):
    return minimize_scalar(free_energy, bounds=(-0.2, 0.2), method="bounded",
                           args=(u_b, field), options={"xatol": 1e-10})


dipole = u_full / COUL                                  # e/nm
assert abs(ground(U_B, 0.0).x - u_full) < 1e-5
split = ground(U_B, FIELD).fun - ground(-U_B, FIELD).fun
assert abs(split / (-2 * dipole * FIELD) - 1) < 0.01    # cubic terms remain
reference = free_energy(0.0, 0.0, 0.0)
gain = reference - ground(U_B, 0.0).fun
small_gain = reference - ground(0.01, 0.0).fun
assert gain > 0
assert abs(small_gain / (0.01**2 / (2 * C_GAP) * (1 - 1 / S)) - 1) < 0.01


# ---------- N layers: linear solution against closed form ----------
def stack_step(n):
    mat, rhs = np.zeros((n + 1, n + 1)), np.zeros(n + 1)
    for i in range(n - 1):
        mat[i, i] += 1
        mat[i, i + 1] -= 1
        mat[i, i + 1:n] -= C_GAP * D_TH
        mat[i, n] += C_GAP * D_TH * (n - 1 - i)
        rhs[i] = U_B
    mat[n - 1, :n], mat[n - 1, n] = -1, n               # neutrality
    mat[n, 0] = 1                                       # zero of energy
    v = np.linalg.solve(mat, rhs)
    return v[0] - v[n - 1]


q = np.arccosh(1 + C_GAP * D_TH / 2)
stack = {n: stack_step(n) for n in (2, 3, 5, 10, 40)}
for n, step in stack.items():
    closed = U_B * np.sinh(q * (n - 1) / 2) / (np.sinh(q / 2)
                                               * np.cosh(q * n / 2))
    assert abs(step / closed - 1) < 1e-8
limit_step = 2 * U_B / np.expm1(q)
assert abs(stack[40] / limit_step - 1) < 1e-6

# ---------- switching ----------
x = np.linspace(-1.2, 1.2, 240001)
well = BARRIER * (1 - x**2)**2
inner = (x > -1) & (x < 0)
field_uniform = np.max(np.gradient(well, x)[inner]) / dipole
assert abs(field_uniform * dipole * 3 * np.sqrt(3) / (8 * BARRIER) - 1) < 1e-5
frozen = well + gain * x**2
frozen_barrier = frozen[len(x) // 2] - frozen.min()
assert 0 < frozen_barrier < BARRIER
area = np.pi * 50.0**2

# ---------- neglected exchange, atomic units, zero temperature ----------
n_e = population(DOS_E, mu0 - E_C, kt)
n_h = population(DOS_H, E_V - mu0, kt)
q_screen = 2 * (MASS_E + MASS_H) / EPS


def exchange_mu(density, qs):
    """Exchange energy at the Fermi circle; two spins times two pockets."""
    kf = np.sqrt(np.pi * density)

    def radial(t):
        r = 2 * kf * np.cos(t)
        return r - qs * np.log1p(r / qs) if qs > 0 else r
    return -quad(radial, -np.pi / 2, np.pi / 2)[0] / (2 * np.pi * EPS)


n_au = n_e * BOHR**2
kf_au = np.sqrt(np.pi * n_au)
rad = (np.arange(500) + 0.5) * kf_au / 500
ang = (np.arange(500) + 0.5) * 2 * np.pi / 500
sep = np.sqrt(kf_au**2 + rad[:, None]**2
              - 2 * kf_au * rad[:, None] * np.cos(ang))
disc = -np.sum(rad[:, None] / (sep + q_screen)) * (kf_au / 500) / 500 / EPS
assert abs(disc / exchange_mu(n_au, q_screen) - 1) < 2e-3


def exchange_ratio(qs):
    """Exchange part of d(mu)/dn over the kinetic part, sign reversed."""
    slope = (exchange_mu(1.01 * n_au, qs) - exchange_mu(0.99 * n_au, qs))
    return -slope / (0.02 * n_au) * MASS_E / np.pi


ratio_bare, ratio_scr = exchange_ratio(0.0), exchange_ratio(q_screen)
assert 0 < ratio_scr < 1 and ratio_scr < ratio_bare
S_exchange = 1 + (S - 1) / (1 - ratio_scr)
sheet_res = 1 / (sc.e * (n_e + n_h) * 2 * 1e14 * MOBILITY)
to_uc = sc.e * 1e6 * 1e14                               # e/nm^2 to uC/cm2

print("LATTICE MODEL (dipoles in e angstrom per cell)")
print(f"slip +1 angstrom, no electrostatic feedback: {dip_bare:.6f}")
print(f"slip +1 angstrom, self-consistent: {dip_plus:.6f}")
print(f"slip -1 angstrom, self-consistent: {dip_minus:.6f}")
print(f"zero slip: {abs(dip_zero):.1e}; unmirrored: {abs(dip_unmirrored):.1e}")
print(f"current sum under drift: {cur_right:.4f} eV angstrom per cell")
print(f"odd dipole change, shifted occupation only: {abs(dip_right - dip_left):.1e}")
print("BILAYER INPUTS (round, rough regime of few-layer WTe2)")
print(f"layer spacing {D_LAYER} nm, gap permittivity {EPS}, T {TEMP} K")
print(f"band overlap {OVERLAP} eV; mass sums e {MASS_E}, h {MASS_H} m_e")
print(f"frozen-carrier step {U_B} eV; mobility {MOBILITY} cm2/Vs")
print(f"stacking barrier {BARRIER * 1e3:.1f} meV/nm2")
print("BILAYER RESULTS")
print(f"thermal energy: {kt:.5f} eV; chemical potential: {mu0:.5f} eV")
print(f"electrons per layer: {n_e * 1e14:.3e} cm^-2")
print(f"holes per layer: {n_h * 1e14:.3e} cm^-2")
print(f"sheet resistance: {sheet_res:.0f} ohm per square")
print(f"e^2/eps0: {COUL:.4f} eV nm; C: {C_GAP:.4f} eV nm2")
print(f"density of states per layer D: {D_TH:.4f} per eV nm2")
print(f"screening factor S: {S:.3f}; linear step: {U_B / S:.5f} eV")
print(f"full screened step u: {u_full:.5f} eV")
print(f"step with D x10: {dense_steps[0]:.6f} eV, x100: {dense_steps[1]:.7f} eV")
print(f"dipole per area: {dipole:.4e} e/nm")
print(f"mean polarisation p/(2d): {dipole / (2 * D_LAYER) * to_uc:.5f} uC/cm2")
print(f"carrier energy gain G: {gain * 1e3:.3f} meV/nm2")
print(f"barrier with carriers frozen: {frozen_barrier * 1e3:.3f} meV/nm2")
print("THICKNESS (linear screening)")
print(f"decay exponent q: {q:.4f}; decay length d/q: {D_LAYER / q:.4f} nm")
for n, step in stack.items():
    pol = step / COUL / (n * D_LAYER) * to_uc
    print(f"N={n}: total step {step:.5f} eV, polarisation {pol:.6f} uC/cm2")
print(f"thick-film limit of total step: {limit_step:.5f} eV")
print("SWITCHING")
print(f"outside field: {FIELD * 10:.1f} MV/cm")
print(f"energy split of the two states: {split * 1e3:.4f} meV/nm2")
print(f"disc of radius 50 nm: split {abs(split) * area:.3f} eV")
print(f"same disc: uniform barrier {BARRIER * area:.2f} eV")
print(f"uniform-slip switching field (vacuum, linear extrapolation): {field_uniform * 10:.1f} MV/cm")
print(f"rough insulator breakdown (input): {BREAKDOWN * 10:.0f} MV/cm")
print("NEGLECTED EFFECTS (screened step u)")
print(f"interlayer hopping 0.05 eV: {screened_step(U_B, hop=0.05):.5f} eV")
print(f"temperature 10 K: {screened_step(U_B, temp=10.0):.5f} eV")
print(f"gap permittivity 3: {screened_step(U_B, eps=3.0):.5f} eV")
print(f"gap permittivity 10: {screened_step(U_B, eps=10.0):.5f} eV")
print(f"exchange/kinetic: bare {ratio_bare:.3f}, screened {ratio_scr:.3f}")
print(f"linear step with screened exchange, no Coulomb hole: {U_B / S_exchange:.5f} eV")
print("no test failed")
```

Output:

```
LATTICE MODEL (dipoles in e angstrom per cell)
slip +1 angstrom, no electrostatic feedback: 0.002591
slip +1 angstrom, self-consistent: 0.001231
slip -1 angstrom, self-consistent: -0.001231
zero slip: 1.2e-15; unmirrored: 8.6e-16
current sum under drift: 0.6119 eV angstrom per cell
odd dipole change, shifted occupation only: 1.3e-16
BILAYER INPUTS (round, rough regime of few-layer WTe2)
layer spacing 0.7 nm, gap permittivity 5.0, T 300.0 K
band overlap 0.06 eV; mass sums e 0.6, h 0.8 m_e
frozen-carrier step 0.1 eV; mobility 100.0 cm2/Vs
stacking barrier 5.0 meV/nm2
BILAYER RESULTS
thermal energy: 0.02585 eV; chemical potential: 0.00699 eV
electrons per layer: 1.066e+13 cm^-2
holes per layer: 1.066e+13 cm^-2
sheet resistance: 1464 ohm per square
e^2/eps0: 18.0951 eV nm; C: 2.5333 eV nm2
density of states per layer D: 4.3917 per eV nm2
screening factor S: 6.563; linear step: 0.01524 eV
full screened step u: 0.01526 eV
step with D x10: 0.001766 eV, x100: 0.0001794 eV
dipole per area: 8.4345e-04 e/nm
mean polarisation p/(2d): 0.00965 uC/cm2
carrier energy gain G: 1.673 meV/nm2
barrier with carriers frozen: 3.467 meV/nm2
THICKNESS (linear screening)
decay exponent q: 2.5687; decay length d/q: 0.2725 nm
N=2: total step 0.01524 eV, polarisation 0.009637 uC/cm2
N=3: total step 0.01649 eV, polarisation 0.006954 uC/cm2
N=5: total step 0.01660 eV, polarisation 0.004199 uC/cm2
N=10: total step 0.01660 eV, polarisation 0.002100 uC/cm2
N=40: total step 0.01660 eV, polarisation 0.000525 uC/cm2
thick-film limit of total step: 0.01660 eV
SWITCHING
outside field: 1.0 MV/cm
energy split of the two states: -0.1687 meV/nm2
disc of radius 50 nm: split 1.325 eV
same disc: uniform barrier 39.27 eV
uniform-slip switching field (vacuum, linear extrapolation): 91.3 MV/cm
rough insulator breakdown (input): 10 MV/cm
NEGLECTED EFFECTS (screened step u)
interlayer hopping 0.05 eV: 0.01618 eV
temperature 10 K: 0.01189 eV
gap permittivity 3: 0.00974 eV
gap permittivity 10: 0.02656 eV
exchange/kinetic: bare 1.247, screened 0.098
linear step with screened exchange, no Coulomb hole: 0.01395 eV
no test failed
```
